# Initial bird's-beak length from oxidant diffusion in a thin pad oxide: a numerical check

```python
"""Lateral spread of oxidant in a thin pad oxide under an impermeable mask.

Result under test: the oxidant decays as exp(-x/L) under the mask, with
L = sqrt(D h / k) * (1 + b/6 + ...) for small b = k h / D.
h: pad thickness, D: oxidant diffusivity, k: interface reaction velocity.
The open surface (x < 0) is held at concentration C_star; the mask covers x > 0.
The extrapolated edge value is C_star / (1 + offset / sqrt(D h / k)),
with offset = (2 ln 2 / pi) h, up to corrections of order b.
As the pad thickens, the beak width grows as 1 + tau/6 at first, where tau is
the edge thickening divided by h (fixed edge concentration, free mask).
"""
import numpy as np
from scipy import sparse
from scipy.constants import Boltzmann, elementary_charge
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve


def lowest_root(biot):
    """Lowest positive root of theta * tan(theta) = biot."""
    return brentq(lambda t: t * np.sin(t) - biot * np.cos(t),
                  0.0, np.pi / 2, xtol=1e-14)


def chain_matrix(n):
    """Differences between neighbouring cells, no flux through the ends."""
    diagonal = np.full(n, 2.0)
    diagonal[[0, -1]] = 1.0
    off = -np.ones(n - 1)
    return sparse.diags([off, diagonal, off], [-1, 0, 1], format="csr")


def interface_sink(biot, cells):
    """Reaction loss of a bottom cell, including its half-cell resistance."""
    d = 1.0 / cells
    return biot * d / (1.0 + 0.5 * biot * d)


def solve_strip(biot, cells):
    """Two-dimensional steady solution; lengths in h, concentration in C_star.

    Returns decay constant, extrapolated edge value at the top surface,
    and the integral of interface concentration under the mask.
    """
    d = 1.0 / cells
    left = 4
    right = int(np.ceil(8 + 8 / np.sqrt(biot)))
    nx = (left + right) * cells
    x = -left + (np.arange(nx) + 0.5) * d
    loss = np.zeros((nx, cells))
    loss[:, 0] += interface_sink(biot, cells)
    loss[x < 0, -1] += 2.0
    source = np.zeros((nx, cells))
    source[x < 0, -1] = 2.0
    matrix = (sparse.kron(chain_matrix(nx), sparse.identity(cells))
              + sparse.kron(sparse.identity(nx), chain_matrix(cells))
              + sparse.diags(loss.ravel()))
    conc = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, cells)
    first = (left + 4) * cells
    second = (left + 8) * cells
    top = conc[:, -1]
    decay = np.log(top[first] / top[second]) / (x[second] - x[first])
    edge = top[first] * np.exp(decay * x[first])
    surface = conc[:, 0] / (1.0 + 0.5 * biot * d)
    return np.array([decay, edge, surface[x > 0].sum() * d])


def refined_strip(biot):
    """Remove the first-order grid error caused by the mask-edge singularity."""
    coarse, fine = solve_strip(biot, 16), solve_strip(biot, 32)
    return fine[0], 2 * fine[1] - coarse[1], 2 * fine[2] - coarse[2]


def oxidant_profile(eta, d):
    """Solve (eta c')' = c with c = 1 at the edge and c = 0 far away."""
    n = eta.size
    face = 0.5 * (eta[1:] + eta[:-1])
    bands = np.zeros((3, n))
    bands[1, [0, -1]] = 1.0
    bands[1, 1:-1] = face[1:] + face[:-1] + d * d
    bands[0, 2:] = -face[1:]
    bands[2, :-2] = -face[:-1]
    rhs = np.zeros(n)
    rhs[0] = 1.0
    return solve_banded((1, 1), bands, rhs)


def thickening_widths():
    """Integrate pad growth; width = added area / edge thickening."""
    xi = np.linspace(0.0, 20.0, 2001)
    d = xi[1] - xi[0]
    eta = np.ones_like(xi)
    step = 0.01
    widths = {}
    for number in range(1, 101):
        middle = eta + 0.5 * step * oxidant_profile(eta, d)
        eta = eta + step * oxidant_profile(middle, d)
        added = eta - 1.0
        area = d * (added.sum() - 0.5 * (added[0] + added[-1]))
        widths[number] = area / added[0]
    return widths


# Rough round values in the regime of steam oxidation of silicon
pad = 20.0                 # nm
diff_over_k = 200.0        # nm
linear_rate = 12.5         # nm/min, equals k C_star / N
temperature = 1273.0       # K
solubility = 3e19          # oxidant molecules per cm3
oxidant_in_oxide = 4.4e22  # molecules used per cm3 of oxide grown
edge_growth = 2.0          # nm
threshold = 0.2            # nm

biot = pad / diff_over_k
length_simple = np.sqrt(pad * diff_over_k)
theta = lowest_root(biot)
length_exact = pad / theta
length_series = length_simple * (1 + biot / 6)
offset = 2 * np.log(2) / np.pi
edge_formula = 1 / (1 + offset * np.sqrt(biot))

# Decay length, edge value and masked uptake against the full strip
decay_2d, edge_2d, uptake_2d = refined_strip(biot)
assert abs(decay_2d / theta - 1) < 1e-3
assert abs(length_series / length_exact - 1) < biot**2 / 100
assert abs(edge_2d - edge_formula) < 0.5 * biot
uptake_formula = edge_formula / np.sqrt(biot)
assert abs(uptake_2d / uptake_formula - 1) < biot

# Edge offset from the limit of a vanishing reaction
slopes = []
for small in (0.04, 0.01):
    decay_small, edge_small, _ = refined_strip(small)
    assert abs(decay_small / lowest_root(small) - 1) < 1e-3
    slopes.append((1 / edge_small - 1) / np.sqrt(small))
offset_2d = 2 * slopes[1] - slopes[0]
assert abs(offset_2d - offset) < 0.01

# Thick-pad limit: the decay length tends to 2 h / pi
assert abs((1 / lowest_root(1e4)) / (2 / np.pi) - 1) < 1e-3

# Slowest relaxation rate across the pad, in units D / h^2
cells = 64
cross = chain_matrix(cells).toarray()
cross[0, 0] += interface_sink(biot, cells)
relax_rate = np.linalg.eigvalsh(cross)[0] * cells**2
assert abs(relax_rate / theta**2 - 1) < 1e-3
assert abs(relax_rate / biot - 1) < 0.5 * biot

# First-order widening of the beak as the pad thickens
widths = thickening_widths()
slope_a = (widths[5] - 1) / 0.05
slope_b = (widths[10] - 1) / 0.10
widening = 2 * slope_a - slope_b
assert abs(widening - 1 / 6) < 3e-3

# Growth in the example
edge_rate = linear_rate * edge_formula
growth_time = 60 * edge_growth / edge_rate
visible = length_exact * np.log(edge_growth / threshold)
reaction_velocity = linear_rate * oxidant_in_oxide / solubility
relax_time = 60 * pad / reaction_velocity / (relax_rate / biot)

# Lower temperature: rough activation energies of D and k differ by 1.2 eV
energy_gap = 1.2
cool = temperature - 50.0
inverse_change = 1 / cool - 1 / temperature
ratio_cool = diff_over_k * np.exp(
    energy_gap * elementary_charge / Boltzmann * inverse_change)
length_cool = pad / lowest_root(pad / ratio_cool)

# Plate estimate of the load if the mask follows the exponential profile and
# all the thickening lifts it. Only about 56% does, the rest replaces silicon,
# so the load and its work are overstated nearly twofold.
mask = 100.0               # nm
modulus = 300.0            # GPa, plane strain, rough
reaction_volume = 0.0125   # nm3, rough
load = modulus * mask**3 / 12 * edge_growth / length_exact**4
exponent = (load * 1e9 * reaction_volume * 1e-27
            / (Boltzmann * temperature))
growth_for_tenth = edge_growth * 0.1 / exponent

print(f"pad thickness h: {pad:.1f} nm")
print(f"ratio D/k: {diff_over_k:.1f} nm")
print(f"linear rate k C*/N: {linear_rate:.2f} nm/min")
print(f"temperature: {temperature:.0f} K")
print(f"b = k h/D: {biot:.3f} (no unit)")
print(f"simple length sqrt(D h/k): {length_simple:.2f} nm")
print(f"length with b/6 term: {length_series:.3f} nm")
print(f"length from lowest root: {length_exact:.3f} nm")
print(f"lowest root theta: {theta:.5f} rad")
print(f"length from 2D solution: {pad / decay_2d:.3f} nm")
for value in (0.01, 1.0, 10.0):
    ratio = np.sqrt(value) / lowest_root(value)
    print(f"true/simple length at b={value:g}: {ratio:.4f} (no unit)")
print(f"edge offset/h, formula: {offset:.4f} (no unit)")
print(f"edge offset/h, 2D limit: {offset_2d:.4f} (no unit)")
print(f"edge offset in example, small-b limit: {offset * pad:.2f} nm")
print(f"edge value/C*, formula: {edge_formula:.4f} (no unit)")
print(f"edge value/C*, 2D: {edge_2d:.4f} (no unit)")
print(f"masked uptake/(k C*), formula: {uptake_formula * pad:.2f} nm")
print(f"masked uptake/(k C*), 2D: {uptake_2d * pad:.2f} nm")
print(f"growth rate at extrapolated edge value: {edge_rate:.2f} nm/min")
print(f"chosen edge thickening: {edge_growth:.1f} nm")
print(f"time for that thickening at extrapolated rate: {growth_time:.1f} s")
print(f"chosen visibility threshold: {threshold:.1f} nm")
print(f"distance to threshold, pure exponential: {visible:.1f} nm")
print(f"oxidant solubility C*, rough: {solubility:.1e} cm^-3")
print(f"oxidant per oxide N, rough: {oxidant_in_oxide:.1e} cm^-3")
print(f"C*/N: {solubility / oxidant_in_oxide:.2e} (no unit)")
print(f"relaxation time: {relax_time:.3f} s")
print(f"widening coefficient, numerical: {widening:.4f} (no unit)")
print(f"widening coefficient, formula: {1 / 6:.4f} (no unit)")
print(f"width/L0 at tau=0.1: {widths[10]:.4f} (no unit)")
print(f"width/L0 at tau=1: {widths[100]:.4f} (no unit)")
print(f"activation energy gap, rough: {energy_gap:.1f} eV")
print(f"lower temperature: {cool:.0f} K")
print(f"D/k at lower temperature: {ratio_cool:.0f} nm")
print(f"length at lower temperature: {length_cool:.1f} nm")
print(f"mask thickness: {mask:.0f} nm")
print(f"mask modulus, rough: {modulus:.0f} GPa")
print(f"reaction volume, rough: {reaction_volume:.4f} nm^3")
print(f"plate load if all thickening lifts the mask: {load:.1f} GPa")
print(f"load work/(kB T), full lift: {exponent:.1f} (no unit)")
print(f"thickening for load work 0.1 kB T, full lift: {growth_for_tenth:.2f} nm")
print("every check passed")
```

Running it gives:

```
pad thickness h: 20.0 nm
ratio D/k: 200.0 nm
linear rate k C*/N: 12.50 nm/min
temperature: 1273 K
b = k h/D: 0.100 (no unit)
simple length sqrt(D h/k): 63.25 nm
length with b/6 term: 64.300 nm
length from lowest root: 64.298 nm
lowest root theta: 0.31105 rad
length from 2D solution: 64.298 nm
true/simple length at b=0.01: 1.0017 (no unit)
true/simple length at b=1: 1.1623 (no unit)
true/simple length at b=10: 2.2131 (no unit)
edge offset/h, formula: 0.4413 (no unit)
edge offset/h, 2D limit: 0.4453 (no unit)
edge offset in example, small-b limit: 8.83 nm
edge value/C*, formula: 0.8775 (no unit)
edge value/C*, 2D: 0.8626 (no unit)
masked uptake/(k C*), formula: 55.50 nm
masked uptake/(k C*), 2D: 52.53 nm
growth rate at extrapolated edge value: 10.97 nm/min
chosen edge thickening: 2.0 nm
time for that thickening at extrapolated rate: 10.9 s
chosen visibility threshold: 0.2 nm
distance to threshold, pure exponential: 148.1 nm
oxidant solubility C*, rough: 3.0e+19 cm^-3
oxidant per oxide N, rough: 4.4e+22 cm^-3
C*/N: 6.82e-04 (no unit)
relaxation time: 0.068 s
widening coefficient, numerical: 0.1670 (no unit)
widening coefficient, formula: 0.1667 (no unit)
width/L0 at tau=0.1: 1.0164 (no unit)
width/L0 at tau=1: 1.1461 (no unit)
activation energy gap, rough: 1.2 eV
lower temperature: 1223 K
D/k at lower temperature: 313 nm
length at lower temperature: 79.9 nm
mask thickness: 100 nm
mask modulus, rough: 300 GPa
reaction volume, rough: 0.0125 nm^3
plate load if all thickening lifts the mask: 2.9 GPa
load work/(kB T), full lift: 2.1 (no unit)
thickening for load work 0.1 kB T, full lift: 0.10 nm
every check passed
```
